**Which carriers dominate capture by a trap above the band edge**

For Boltzmann carriers, a classical lattice and equal parabolic wells, low-temperature capture is dominated by carriers at energy max(0, D − L) above the band edge. Here D is the height of the relaxed filled level above the edge, and L is the relaxation energy. The activation energy is (L + D)²/(4L) for D ≤ L and D for D ≥ L. The program asserts this by locating the well crossings numerically and minimising their energy over the carrier energy; it also asserts that edge carriers win when the level lies below the edge. Further assertions compare energy integrals with quadrature over the lattice coordinate, check the low-temperature limits, and compare the quantum lineshape with diagonalized displaced oscillators. For L = 0.6 eV at 300 K, the mean energy of captured carriers is 0.087, 0.184 and 0.444 eV for D = 0.2, 0.6 and 1.0 eV. The output also sizes nuclear tunnelling, electron tunnelling into the oxide, nonparabolicity and degeneracy; of these, tunnelling into the oxide shifts the mean energy most. At D = 1.0 eV the decay factor in the oxide alone, which is all the program includes, raises the mean by 0.06 eV. The band electron's amplitude at the interface, which vanishes at the band edge near flat band, brings the shift to about 0.11 eV.

## Program and output

```python
"""
Result under test: classical multiphonon capture of Boltzmann carriers by a trap
with equal parabolic wells is dominated, as T -> 0, by carriers at energy
    E* = max(0, D - L) above the band edge,
with total activation energy (L+D)^2/(4L) if D <= L and D if D >= L.
Symbols: D = height of the relaxed filled level above the band edge (eV),
L = relaxation energy (eV), E = carrier energy above the edge (eV),
T = temperature in energy units (eV), q = lattice coordinate (angstrom),
a = displacement between the wells, spring = their common curvature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, gamma, ive

# Rough typical or round model inputs
L = 0.6
levels = [0.2, 0.6, 1.0]
spring = 20.0              # eV/angstrom^2
phonon = 0.05              # eV
kelvin = 300.0
kelvin_hot = 450.0
mass_channel = 0.28        # electron masses
mass_oxide = 0.5           # electron masses
barrier_oxide = 3.0        # eV, conduction-band offset
trap_distance = 10.0       # angstrom
nonparabolicity = 0.1      # 1/eV
density_cm3 = 1e17
permittivity_oxide = 3.9
breakdown_MVcm = 10.0
split_energy = 0.2         # eV, used to divide cold from hot carriers

kB = const.k / const.e
T = kB * kelvin
T_hot = kB * kelvin_hot
a = np.sqrt(2 * L / spring)


def empty_well(q):
    return 0.5 * spring * q**2


def filled_well(q, D):
    return D + 0.5 * spring * (q - a)**2


def crossing(D, E):
    return brentq(lambda q: empty_well(q) + E - filled_well(q, D),
                  -20 * a, 20 * a, xtol=1e-14)


def crossing_energy(D, E):
    return empty_well(crossing(D, E)) + E


def best_carrier(D):
    found = minimize_scalar(lambda E: crossing_energy(D, E), bounds=(0, 3),
                            method="bounded", options={"xatol": 1e-9})
    return found.x, found.fun


def activation(D):
    return (L + D)**2 / (4 * L) if D <= L else D


# Minimum over carrier energies, from numerically located crossings
for D in np.linspace(0.05, 2.5 * L, 26):
    E_best, cost = best_carrier(D)
    assert abs(E_best - max(0.0, D - L)) < 1e-4
    assert abs(cost - activation(D)) < 1e-5
# A level below the edge: edge carriers win at every depth
for depth in np.linspace(0.05, 2 * L, 12):
    assert best_carrier(-depth)[0] < 1e-4


def log_capture(E, D, temp):
    """Log of Boltzmann factor times classical lineshape (1/eV)."""
    return (-E / temp - (L + D - E)**2 / (4 * L * temp)
            - 0.5 * np.log(4 * np.pi * L * temp))


def summarize(log_weight, points=8001, top=2.4):
    """Integrate sqrt(E)*exp(log_weight); return log total, mean E, hot share."""
    u = np.linspace(0, np.sqrt(top), points)
    E = u**2
    logs = log_weight(E)
    shift = logs.max()
    w = 2 * u**2 * np.exp(logs - shift)
    total = simpson(w, x=u)
    mean = simpson(w * E, x=u) / total
    share = w[E > split_energy].sum() / w.sum()
    return shift + np.log(total), mean, share


def classical(D, temp, points=8001):
    return summarize(lambda E: log_capture(E, D, temp), points)


def log_average(D, temp):
    """Log of the lineshape averaged over carriers with a sqrt(E) density."""
    return classical(D, temp)[0] - np.log(gamma(1.5) * temp**1.5)


def configuration_integral(D, power):
    """exp(D/T) times the thermal average over q of gap^power * exp(-gap/T)."""
    edge = crossing(D, 0.0)

    def integrand(q):
        gap = max(filled_well(q, D) - empty_well(q), 0.0)
        return gap**power * np.exp((D - empty_well(q) - gap) / T)
    value = quad(integrand, edge - 2.4 / (spring * a), edge,
                 epsabs=0, epsrel=1e-9, limit=300)[0]
    return value / np.sqrt(2 * np.pi * T / spring)


def peak_energy(D, temp):
    mu = D - L
    return 0.5 * (mu + np.sqrt(mu**2 + 4 * L * temp))


mesh_shift = 0.0
for D in levels:
    log_total, mean, _ = classical(D, T)
    half = configuration_integral(D, 0.5)
    assert abs(half / np.exp(log_total + D / T) - 1) < 1e-5
    assert abs(configuration_integral(D, 1.5) / half - mean) < 1e-5
    flat = 0.5 * erfc((L - D) / np.sqrt(4 * L * T))
    assert abs(configuration_integral(D, 0.0) / flat - 1) < 1e-6
    grid = np.linspace(1e-5, 1.5, 150001)
    top_E = grid[np.argmax(log_capture(grid, D, T) + 0.5 * np.log(grid))]
    assert abs(top_E - peak_energy(D, T)) < 3e-5
    mesh_shift = max(mesh_shift, abs(classical(D, T, 4001)[1] - mean))
assert mesh_shift < 1e-6

# Low-temperature concentration and prefactors
cold = 5e-4
D_edge, D_mid, D_high = levels
for D in (D_edge, D_high):
    assert abs(classical(D, cold)[1] - max(0.0, D - L)) < 0.005
edge_limit = log_capture(0.0, D_edge, cold) + 1.5 * np.log(2 * L / (L - D_edge))
high_limit = (np.log(2 * np.sqrt(D_high - L) / np.sqrt(np.pi))
              - 1.5 * np.log(cold) - D_high / cold)
# Next-order terms are below one per cent at this temperature
assert abs(log_average(D_edge, cold) - edge_limit) < 0.02
assert abs(log_average(D_high, cold) - high_limit) < 0.02

# Quantum lattice: displaced oscillator diagonalized in the empty-well basis
S = L / phonon
x = phonon / T
size = 200
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
H_filled = (np.diag(phonon * np.arange(size) + S * phonon)
            - phonon * np.sqrt(S) * (ladder + ladder.T))
overlap2 = np.linalg.eigh(H_filled)[1]**2


def lineshape(quanta):
    """Thermal probability that emission gives this many quanta to the lattice."""
    z = S / np.sinh(x / 2)
    return ive(np.abs(quanta), z) * np.exp(z - S / np.tanh(x / 2) + quanta * x / 2)


quanta = np.arange(-15, 46)
from_capture = []
for step in quanta:
    filled = np.arange(max(0, -step), 61)
    empty = filled + step
    population = (1 - np.exp(-x)) * np.exp(-empty * x)
    # carrier energy is D - step*phonon; the common factor exp(-D/T) is removed
    from_capture.append(np.exp(step * x)
                        * np.sum(population * overlap2[empty, filled]))
from_capture = np.array(from_capture)
middle = (quanta >= -6) & (quanta <= 30)
assert np.allclose(from_capture[middle], lineshape(quanta[middle]), rtol=1e-6, atol=0)
mean_quanta = np.sum(quanta * from_capture) / from_capture.sum()
var_quantum = (np.sum((quanta - mean_quanta)**2 * from_capture)
               / from_capture.sum() * phonon**2)
assert abs(mean_quanta * phonon - L) < 1e-5
assert abs(var_quantum - L * phonon / np.tanh(x / 2)) < 1e-5

# Sizes of neglected effects
hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV angstrom^2
Nc_cm3 = 2 * (mass_channel * const.m_e * const.k * kelvin
              / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
fugacity = density_cm3 / Nc_cm3


def with_quantum_lattice(D):
    return summarize(lambda E: -D / T + np.log(lineshape((D - E) / phonon) / phonon))


def with_oxide_tunnelling(D):
    return summarize(lambda E: log_capture(E, D, T) - 2 * trap_distance
                     * np.sqrt(mass_oxide * (barrier_oxide - E) / hbar2_2m))


def with_nonparabolic_band(D):
    return summarize(lambda E: log_capture(E, D, T)
                     + 0.5 * np.log(1 + nonparabolicity * E)
                     + np.log(1 + 2 * nonparabolicity * E))


def with_fermi_statistics(D):
    return summarize(lambda E: log_capture(E, D, T)
                     - np.log1p(fugacity * np.exp(-E / T)))


sheet_scale = (mass_channel * const.m_e / (np.pi * const.hbar**2)
               * const.k * kelvin)                              # 1/m^2
field_limit = (const.e * sheet_scale
               / (permittivity_oxide * const.epsilon_0)) * 1e-8  # MV/cm
level_shift = field_limit * 0.01 * trap_distance                # eV
assert fugacity < 0.1 and field_limit < breakdown_MVcm

print(f"relaxation energy L = {L:.2f} eV; spring = {spring:.1f} eV/angstrom^2")
print(f"well displacement a = {a:.4f} angstrom")
print(f"temperature = {kelvin:.0f} K; thermal energy = {T:.5f} eV")
print(f"capture width sqrt(2LT) = {np.sqrt(2*L*T):.4f} eV")
print(f"channel mass = {mass_channel:.2f}, oxide mass = {mass_oxide:.2f} m_e")
print(f"oxide barrier = {barrier_oxide:.1f} eV; trap distance = {trap_distance:.1f} angstrom")
print(f"phonon = {phonon:.3f} eV; Huang-Rhys factor = {S:.1f}")
print(f"nonparabolicity = {nonparabolicity:.2f} 1/eV")
print(f"carrier density = {density_cm3:.1e} cm^-3")
carriers = summarize(lambda E: -E / T)
print(f"all carriers: mean E = {carriers[1]:.4f} eV")
print(f"all carriers: share above {split_energy:.1f} eV = {carriers[2]:.2e}")
for D in levels:
    log_total, mean, share = classical(D, T)
    step = 1e-3 / T
    slope = -(log_average(D, 1 / (1 / T + step))
              - log_average(D, 1 / (1 / T - step))) / (2 * step)
    quantum = with_quantum_lattice(D)
    print(f"[D = {D:.1f} eV] E* = {max(0.0, D-L):.3f} eV; edge crossing = {crossing(D, 0):.4f} angstrom")
    print(f"  activation = {activation(D):.4f} eV; edge-only = {crossing_energy(D, 0):.4f} eV")
    print(f"  capture peak = {peak_energy(D, T):.4f} eV; mean = {mean:.4f} eV")
    print(f"  captures above {split_energy:.1f} eV = {100*share:.1f} %")
    print(f"  Arrhenius slope at {kelvin:.0f} K = {slope:.4f} eV")
    print(f"  mean at {kelvin_hot:.0f} K = {classical(D, T_hot)[1]:.4f} eV")
    print(f"  quantum/classical rate = {np.exp(quantum[0]-log_total):.3f}; quantum mean = {quantum[1]:.4f} eV")
    print(f"  mean with oxide decay factor only = {with_oxide_tunnelling(D)[1]:.4f} eV")
    print(f"  mean with nonparabolic band = {with_nonparabolic_band(D)[1]:.4f} eV")
    print(f"  Fermi/Boltzmann rate at equal fugacity = {np.exp(with_fermi_statistics(D)[0]-log_total):.4f}")
    print(f"  equilibrium filled/empty ratio = {2*fugacity*np.exp(-D/T):.2e}")
print(f"band density Nc = {Nc_cm3:.2e} cm^-3; n/Nc = {fugacity:.4f}")
print(f"oxide field where accumulation turns degenerate = {field_limit:.2f} MV/cm")
print(f"level shift at that field = {level_shift:.3f} eV")
print(f"rough oxide breakdown field = {breakdown_MVcm:.0f} MV/cm")
print(f"largest mean-energy shift on halving mesh = {mesh_shift:.1e} eV")
print("all good")
```

It prints:

```
relaxation energy L = 0.60 eV; spring = 20.0 eV/angstrom^2
well displacement a = 0.2449 angstrom
temperature = 300 K; thermal energy = 0.02585 eV
capture width sqrt(2LT) = 0.1761 eV
channel mass = 0.28, oxide mass = 0.50 m_e
oxide barrier = 3.0 eV; trap distance = 10.0 angstrom
phonon = 0.050 eV; Huang-Rhys factor = 12.0
nonparabolicity = 0.10 1/eV
carrier density = 1.0e+17 cm^-3
all carriers: mean E = 0.0388 eV
all carriers: share above 0.2 eV = 1.45e-03
[D = 0.2 eV] E* = 0.000 eV; edge crossing = 0.1633 angstrom
  activation = 0.2667 eV; edge-only = 0.2667 eV
  capture peak = 0.0356 eV; mean = 0.0871 eV
  captures above 0.2 eV = 6.4 %
  Arrhenius slope at 300 K = 0.2489 eV
  mean at 450 K = 0.1198 eV
  quantum/classical rate = 1.559; quantum mean = 0.0891 eV
  mean with oxide decay factor only = 0.0967 eV
  mean with nonparabolic band = 0.0881 eV
  Fermi/Boltzmann rate at equal fugacity = 0.9958
  equilibrium filled/empty ratio = 2.35e-05
[D = 0.6 eV] E* = 0.000 eV; edge crossing = 0.2449 angstrom
  activation = 0.6000 eV; edge-only = 0.6000 eV
  capture peak = 0.1245 eV; mean = 0.1842 eV
  captures above 0.2 eV = 39.5 %
  Arrhenius slope at 300 K = 0.5677 eV
  mean at 450 K = 0.2257 eV
  quantum/classical rate = 1.083; quantum mean = 0.2015 eV
  mean with oxide decay factor only = 0.2145 eV
  mean with nonparabolic band = 0.1873 eV
  Fermi/Boltzmann rate at equal fugacity = 0.9988
  equilibrium filled/empty ratio = 4.48e-12
[D = 1.0 eV] E* = 0.400 eV; edge crossing = 0.3266 angstrom
  activation = 1.0000 eV; edge-only = 1.0667 eV
  capture peak = 0.4356 eV; mean = 0.4444 eV
  captures above 0.2 eV = 93.4 %
  Arrhenius slope at 300 K = 0.9603 eV
  mean at 450 K = 0.4691 eV
  quantum/classical rate = 0.989; quantum mean = 0.4600 eV
  mean with oxide decay factor only = 0.5077 eV
  mean with nonparabolic band = 0.4506 eV
  Fermi/Boltzmann rate at equal fugacity = 1.0000
  equilibrium filled/empty ratio = 8.54e-19
band density Nc = 3.72e+18 cm^-3; n/Nc = 0.0269
oxide field where accumulation turns degenerate = 1.40 MV/cm
level shift at that field = 0.140 eV
rough oxide breakdown field = 10 MV/cm
largest mean-energy shift on halving mesh = 5.6e-17 eV
all good
```
